# Can more absorption make a coupled-waveguide supermode less lossy?: a numerical check

```python
"""
Loss of the supermodes of two coupled identical waveguides, one absorbing.

Result under test: with coupling kappa and extra power absorption alpha in
guide 2, the least supermode power loss is alpha/2 for alpha < 4 kappa and
    alpha/2 - sqrt(alpha^2 - 16 kappa^2)/2      for alpha > 4 kappa,
so beyond the exceptional point (EP) it falls as alpha grows.

Symbols: fields vary as exp(i beta z - i omega t); detuning = beta1 - beta2;
share = fraction of supermode power in the absorbing guide.
Solver lengths are in um and beta in 1/um; reported rates are in 1/cm.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import diags
from scipy.sparse.linalg import eigs

PER_CM = 1.0e4                 # 1/um to 1/cm
DB = 10 / np.log(10)           # power rate in 1/cm to dB/cm


def coupling_matrix(kappa, alpha, detuning=0.0):
    return np.array([[0, kappa], [kappa, -detuning + 0.5j * alpha]], complex)


def supermodes(kappa, alpha, detuning=0.0):
    """Losses and guide-2 power fractions by diagonalization, least loss first."""
    values, vectors = np.linalg.eig(coupling_matrix(kappa, alpha, detuning))
    order = np.argsort(values.imag)
    share = np.abs(vectors[1])**2 / np.sum(np.abs(vectors)**2, axis=0)
    return 2 * values.imag[order], share[order]


def loss_formula(kappa, alpha):
    root = np.sqrt(max(alpha**2 - 16 * kappa**2, 0.0)) / 2
    return np.array([alpha / 2 - root, alpha / 2 + root])


def turnover_formula(kappa, detuning):
    """Absorption at which the least loss peaks, and that peak loss."""
    d = abs(detuning)**(2 / 3)
    a = brentq(lambda x: (x - d) * (x + d)**2 - 4 * kappa**2,
               d, d + 2 * kappa**(2 / 3), xtol=1e-13)
    c = (a - d)**1.5 / (2 * kappa)
    return 2 * a**1.5, 2 * kappa * np.sqrt(c * (1 + c) / 2)


def output_fields(kappa, alpha, z):
    """Closed-form amplitudes for unit power launched in guide 1."""
    q = np.sqrt(alpha**2 / 16 - kappa**2 + 0j)
    decay = np.exp(-alpha * z / 4)
    a1 = decay * (np.cosh(q * z) + alpha / (4 * q) * np.sinh(q * z))
    a2 = 1j * kappa * decay * np.sinh(q * z) / q
    return a1, a2


# ---- Tests of the two-guide model, in units where kappa = 1 ----
for alpha in (0.7, 2.0, 3.5, 4.5, 6.0, 15.0):
    losses, shares = supermodes(1.0, alpha)
    assert np.allclose(losses, loss_formula(1.0, alpha), atol=1e-10)
    assert np.allclose(losses, alpha * shares, atol=1e-10)
    if alpha > 4:
        step = 1e-4
        slope = (supermodes(1.0, alpha + step)[0][0]
                 - supermodes(1.0, alpha - step)[0][0]) / (2 * step)
        assert abs(slope - 0.5 * (1 - alpha / np.sqrt(alpha**2 - 16))) < 1e-5
        assert slope < 0
        share_formula = 0.5 * (1 - np.sqrt(1 - 16 / alpha**2))
        assert abs(shares[0] - share_formula) < 1e-10
        assert abs(losses[0] * losses[1] - 4) < 1e-9
assert abs(supermodes(1.0, 400.0)[0][0] * 400 / 4 - 1) < 1e-3

nilpotent = coupling_matrix(1.0, 4.0) - 1j * np.eye(2)
assert np.linalg.norm(nilpotent) > 1
assert np.linalg.norm(nilpotent @ nilpotent) < 1e-12

for weak in (0.5, 2.0, 3.0):
    strong = weak / 2 + 8 / weak
    assert abs(supermodes(1.0, weak)[0][0]
               - supermodes(1.0, strong)[0][0]) < 1e-9

for detuning in (0.2, 1.0, 5.0):
    peak = minimize_scalar(lambda a: -supermodes(1.0, a, detuning)[0][0],
                           bounds=(0.01, 30), method="bounded",
                           options={"xatol": 1e-9})
    alpha_peak, loss_peak = turnover_formula(1.0, detuning)
    # a flat maximum fixes its position only to about sqrt(machine precision)
    assert abs(peak.x - alpha_peak) < 1e-4 * alpha_peak
    assert abs(-peak.fun - loss_peak) < 1e-7

for alpha in (1.0, 3.0, 7.0):
    for z in (0.5, 3.0):
        direct = expm(1j * coupling_matrix(1.0, alpha) * z)[:, 0]
        assert np.allclose(direct, output_fields(1.0, alpha, z), atol=1e-10)

alpha_grid = np.linspace(0.0113, 40.0113, 8001)
minimum = {}
for length in (0.5, 3.0):
    f1, f2 = output_fields(1.0, alpha_grid, length)
    total = np.abs(f1)**2 + np.abs(f2)**2
    best = np.argmin(total)
    minimum[length] = (alpha_grid[best], total[best])
assert minimum[0.5][0] > 4 > minimum[3.0][0]

# ---- Maxwell solver for layered guides ----
# The effective-index method replaces the wires by layers. This overestimates
# their coupling: a full-vector calculation of the cross-section gives kappa
# of about 55 1/cm and an EP near 960 dB/cm. Rates printed below are for the
# layered guides.
wavelength = 1.55
k0 = 2 * np.pi / wavelength
n_si, n_ox = 3.476, 1.444
thickness, width, gap = 0.220, 0.450, 0.500
eps_ox = n_ox**2


def mismatch(beta, layers, magnetic):
    """Zero at a bound mode. magnetic=True: H parallel to the layer faces."""
    def weight(eps):
        return eps if magnetic else 1.0
    outer = np.sqrt(beta**2 - k0**2 * eps_ox + 0j)
    field, flux = 1 + 0 * outer, outer / weight(eps_ox)
    for eps, size in layers:
        p = np.sqrt(beta**2 - k0**2 * eps + 0j)
        c, s = np.cosh(p * size), np.sinh(p * size) / p
        field, flux = (c * field + weight(eps) * s * flux,
                       p**2 * s / weight(eps) * field + c * flux)
    return flux + outer * field / weight(eps_ox)


def fundamental(n_core, size, magnetic):
    """Largest real propagation constant of one lossless guide."""
    def real_mismatch(beta):
        return float(np.real(mismatch(beta, [(n_core**2, size)], magnetic)))
    grid = k0 * np.linspace(n_core * (1 - 1e-6), n_ox * 1.0001, 400)
    values = [real_mismatch(b) for b in grid]
    for i in range(len(grid) - 1):
        if values[i] * values[i + 1] < 0:
            return brentq(real_mismatch, grid[i + 1], grid[i], xtol=1e-13)
    raise RuntimeError("no guided mode found")


def modes_near(center, layers, count):
    """All modes in a disc, from the Taylor series of the mismatch."""
    radius, samples = 0.25, 64
    circle = np.exp(2j * np.pi * np.arange(samples) / samples)
    values = mismatch(center + radius * circle, layers, True)
    series = np.fft.fft(values) / samples
    roots = np.roots(series[8::-1])
    found = center + radius * roots[np.abs(roots) < 1]
    assert len(found) == count
    return found[np.argsort(found.imag)]


def wire_beta(silicon_index, wire_width):
    slab_index = fundamental(silicon_index, thickness, False) / k0
    return fundamental(slab_index, wire_width, True)


n_slab = fundamental(n_si, thickness, False) / k0
eps_core = n_slab**2
beta0 = wire_beta(n_si, width)
lossless = modes_near(beta0, [(eps_core, width), (eps_ox, gap),
                              (eps_core, width)], 2)
kappa = abs(lossless[0].real - lossless[1].real) / 2 * PER_CM
alpha_ep = 4 * kappa


def lossy_permittivity(target):
    """Imaginary core permittivity giving a single guide the target absorption."""
    eps_imag = 0.01
    for _ in range(6):
        mode = modes_near(beta0, [(eps_core + 1j * eps_imag, width)], 1)[0]
        eps_imag *= target / (2 * mode.imag * PER_CM)
    mode = modes_near(beta0, [(eps_core + 1j * eps_imag, width)], 1)[0]
    assert abs(2 * mode.imag * PER_CM / target - 1) < 1e-6
    return eps_imag


def maxwell_losses(alpha):
    eps_lossy = eps_core + 1j * lossy_permittivity(alpha)
    pair = [(eps_core, width), (eps_ox, gap), (eps_lossy, width)]
    return 2 * modes_near(beta0, pair, 2).imag * PER_CM


def mesh_loss(alpha, h):
    """Least loss from a finite-difference solution with cell size h."""
    eps_lossy = eps_core + 1j * lossy_permittivity(alpha)
    profile = [(eps_ox, 1.2), (eps_core, width), (eps_ox, gap),
               (eps_lossy, width), (eps_ox, 1.2)]
    eps = np.concatenate([np.full(round(size / h), e, complex)
                          for e, size in profile])
    links = np.concatenate([[1 / eps[0]], 2 / (eps[1:] + eps[:-1]),
                            [1 / eps[-1]]])
    diagonal = -eps * (links[1:] + links[:-1]) / h**2 + k0**2 * eps
    operator = diags([eps[1:] * links[1:-1] / h**2, diagonal,
                      eps[:-1] * links[1:-1] / h**2], [-1, 0, 1]).tocsc()
    start = np.linspace(1, 2, len(eps)) + 0j
    squares = eigs(operator, k=2, sigma=beta0**2, v0=start,
                   return_eigenvectors=False)
    return 2 * np.min(np.sqrt(squares).imag) * PER_CM


ratios = (0.5, 1.25, 2.0, 4.0)
table = []
for ratio in ratios:
    alpha = ratio * alpha_ep
    model, shares = supermodes(kappa, alpha)
    full = maxwell_losses(alpha)
    # coupled-mode theory is approximate; a few per cent is its expected error
    # at these ratios, but at alpha = 4 kappa the layered Maxwell losses differ
    # from the model by about 8 %
    assert np.all(np.abs(full / model - 1) < 0.05)
    table.append((ratio, alpha, model[0], model[1], shares[0], full[0]))
assert table[1][5] > table[2][5] > table[3][5]
largest_error = max(abs(row[5] / row[2] - 1) for row in table)

coarse, fine = (mesh_loss(2 * alpha_ep, h) for h in (0.005, 0.0025))
extrapolated = (4 * fine - coarse) / 3
assert abs(extrapolated / table[2][5] - 1) < 0.005

# ---- Sizes of neglected effects ----
background_db = 2.0
background = background_db / DB
width_detuning = abs(wire_beta(n_si, width + 0.001) - beta0) * PER_CM
thermo_optic = 1.8e-4
heat_detuning = abs(wire_beta(n_si + thermo_optic, width) - beta0) * PER_CM
alpha_turn, loss_turn = turnover_formula(kappa, width_detuning)

mobility_cm2, mass_ratio = 100.0, 0.26
scattering_time = mass_ratio * const.m_e * mobility_cm2 * 1e-4 / const.e
omega = 2 * np.pi * const.c / (wavelength * 1e-6)
index_ratio = omega * scattering_time     # Drude: |Re shift| / Im shift
alpha = 2 * alpha_ep
carrier_loss = supermodes(kappa, alpha, index_ratio * alpha / 2)[0][0]
carrier_formula = 4 * kappa**2 / (alpha * (1 + index_ratio**2))
assert abs(carrier_loss / carrier_formula - 1) < 0.01

# ---- Worked example ----
print(f"wavelength {wavelength*1e3:.0f} nm; indices Si {n_si}, oxide {n_ox}")
print(f"wire {width*1e3:.0f} x {thickness*1e3:.0f} nm, gap {gap*1e3:.0f} nm")
print(f"slab effective index {n_slab:.4f}, wire {beta0/k0:.4f}")
print(f"effective-index coupling kappa = {kappa:.2f} 1/cm")
print(f"effective-index EP absorption = {alpha_ep:.1f} 1/cm = {alpha_ep*DB:.0f} dB/cm")
print(f"loss of both modes at EP = {alpha_ep/2:.1f} 1/cm"
      f" = {alpha_ep/2*DB:.0f} dB/cm")
print("Supermode losses without background:")
for ratio, alpha, low, high, share, full in table:
    print(f"alpha/EP {ratio:.2f}: alpha {alpha:.1f} 1/cm")
    print(f"  model: least {low:.2f}, greatest {high:.2f} 1/cm")
    print(f"  least {low*DB:.1f} dB/cm; guide-2 power share {share:.4f}")
    print(f"  Maxwell least loss {full:.2f} 1/cm")
print(f"largest model error in least loss at these ratios {100*largest_error:.2f} %")
print("Mesh check of least loss at alpha/EP = 2:")
print(f"  5 nm: {coarse:.3f}, 2.5 nm: {fine:.3f} 1/cm")
print(f"  shift {fine-coarse:.3f}, extrapolated {extrapolated:.3f} 1/cm")
print("Light launched in guide 1, no background loss:")
for length, (alpha_min, power) in minimum.items():
    print(f"  length {length/kappa*1e4:.0f} um (kappa L = {length}):")
    print(f"  least output {power:.4f} at alpha/EP = {alpha_min/4:.3f}")
    for ratio in (1.0001, 4.0):
        fields = output_fields(1.0, 4 * ratio, length)
        print(f"  output at alpha/EP {ratio:.2f}:"
              f" {sum(abs(f)**2 for f in fields):.4f}")
print("Neglected effects (rough typical inputs):")
print(f"background {background_db:.1f} dB/cm = {background:.3f} 1/cm")
print(f"1 nm width error: detuning {width_detuning:.1f} 1/cm")
print(f"  least loss then peaks at alpha = {alpha_turn:.1f} 1/cm")
print(f"  with peak value {loss_turn:.1f} 1/cm")
print(f"silicon dn/dT {thermo_optic:.1e} 1/K")
print(f"1 K difference between guides: detuning {heat_detuning:.2f} 1/cm")
print(f"carriers: mobility {mobility_cm2:.0f} cm2/Vs, mass {mass_ratio} m_e")
print(f"  index-to-absorption ratio r = {index_ratio:.1f}")
print(f"  model least loss at alpha/EP 2 with this shift {carrier_loss:.4f} 1/cm")
print("OK")
```

It prints:

```
wavelength 1550 nm; indices Si 3.476, oxide 1.444
wire 450 x 220 nm, gap 500 nm
slab effective index 2.8478, wire 2.4170
effective-index coupling kappa = 85.50 1/cm
effective-index EP absorption = 342.0 1/cm = 1485 dB/cm
loss of both modes at EP = 171.0 1/cm = 743 dB/cm
Supermode losses without background:
alpha/EP 0.50: alpha 171.0 1/cm
  model: least 85.50, greatest 85.50 1/cm
  least 371.3 dB/cm; guide-2 power share 0.5000
  Maxwell least loss 84.76 1/cm
alpha/EP 1.25: alpha 427.5 1/cm
  model: least 85.50, greatest 342.00 1/cm
  least 371.3 dB/cm; guide-2 power share 0.2000
  Maxwell least loss 85.51 1/cm
alpha/EP 2.00: alpha 684.0 1/cm
  model: least 45.82, greatest 638.18 1/cm
  least 199.0 dB/cm; guide-2 power share 0.0670
  Maxwell least loss 45.84 1/cm
alpha/EP 4.00: alpha 1368.0 1/cm
  model: least 21.72, greatest 1346.28 1/cm
  least 94.3 dB/cm; guide-2 power share 0.0159
  Maxwell least loss 21.75 1/cm
largest model error in least loss at these ratios 0.87 %
Mesh check of least loss at alpha/EP = 2:
  5 nm: 45.842, 2.5 nm: 45.838 1/cm
  shift -0.004, extrapolated 45.837 1/cm
Light launched in guide 1, no background loss:
  length 58 um (kappa L = 0.5):
  least output 0.9086 at alpha/EP = 1.918
  output at alpha/EP 1.00: 0.9197
  output at alpha/EP 4.00: 0.9233
  length 351 um (kappa L = 3.0):
  least output 0.0201 at alpha/EP = 0.638
  output at alpha/EP 1.00: 0.0620
  output at alpha/EP 4.00: 0.4899
Neglected effects (rough typical inputs):
background 2.0 dB/cm = 0.461 1/cm
1 nm width error: detuning 68.9 1/cm
  least loss then peaks at alpha = 330.2 1/cm
  with peak value 72.9 1/cm
silicon dn/dT 1.8e-04 1/K
1 K difference between guides: detuning 7.37 1/cm
carriers: mobility 100 cm2/Vs, mass 0.26 m_e
  index-to-absorption ratio r = 18.0
  model least loss at alpha/EP 2 with this shift 0.1320 1/cm
OK
```
